**Moment of the octahedral d¹ quartet: cancellation, covalency and $e_g$ mixing**

Within the $j_{\rm eff}=3/2$ quartet, $\mathbf L+2\mathbf S=\frac23(1-k)\mathbf J$, where $\mathbf J=\mathbf l+\mathbf s$, $\mathbf l$ is the effective $l=1$ angular momentum and $k$ is the orbital reduction factor. The program builds the d-shell angular momentum from quadratic forms, diagonalizes the spin-orbit coupling, and asserts this relation for all three components at several values of $k$. It also diagonalizes a metal d shell with six ligand p shells, neglecting overlap between centres, and asserts $k=1-w/2$ for ligand weight $w$. Spin-orbit coupling and the field are then projected onto the antibonding $t_{2g}$ triplet. For the chosen parameters the output gives $w=0.20$, $k=0.90$ and a largest quartet moment of $0.10\,\mu_B$. Diagonalization in a finite field is compared with the first-order splitting and with the second-order shift and induced moment. A separate pure d shell with finite $t_{2g}$–$e_g$ splitting $\Delta$ is compared with the closed mixing formulas. At a ratio of spin-orbit constant to $\Delta$ of 0.10, it shows a moment of $0.36\,\mu_B$ in the $m=\pm1/2$ states, larger than the covalent moment.

## Verification by program

```python
"""
Octahedral d^1: moment of the j_eff = 3/2 quartet.
Claim: inside the quartet, L + 2S = (2/3)(1-k) J, with J = l + s,
where the t2g-projected orbital angular momentum is L = -k l (l = 1 algebra).
k: orbital reduction, w: ligand weight, zeta: metal spin-orbit constant,
lam: spin-orbit constant in t2g, Delta: t2g-eg splitting, B: field.
Hartree atomic units (Bohr magneton = 1/2); M = L + 2S, moment = -mu_B M.
"""
import numpy as np
from scipy.constants import physical_constants as pc

eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[a, c, b] = 1, -1
p_ang = -1j * eps                      # angular momentum of p_x, p_y, p_z
spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                 [[1, 0], [0, -1]]], dtype=complex) / 2


def close(x, y, tol=1e-10):
    assert np.allclose(x, y, rtol=0, atol=tol), (x, y)


def dag(x):
    return x.conj().T


def spin_orbit(orb):
    return sum(np.kron(orb[i], spin[i]) for i in range(3))


def with_spin(orb):
    return np.array([np.kron(o, np.eye(2)) for o in orb])


def inside(ops, states):
    return np.array([dag(states) @ o @ states for o in ops])


# d orbitals as quadratic forms r.F.r: yz, zx, xy, x2-y2, 3z2-r2
forms = np.zeros((5, 3, 3))
for n, (a, b) in enumerate([(1, 2), (2, 0), (0, 1)]):
    forms[n, a, b] = forms[n, b, a] = 0.5
forms[3] = np.diag([1, -1, 0]) / 2
forms[4] = np.diag([-1, -1, 2]) / (2 * np.sqrt(3))
d_ang = np.array([[[2 * np.trace(fa @ (li @ fb - fb @ li))
                    for fb in forms] for fa in forms] for li in p_ang])
close(sum(o @ o for o in d_ang), 6 * np.eye(5))
close(d_ang[0] @ d_ang[1] - d_ang[1] @ d_ang[0], 1j * d_ang[2])

# Pure t2g shell: effective l = 1, quartet and doublet
t_ang = d_ang[:, :3, :3]
l_eff = -t_ang
close(l_eff[0] @ l_eff[1] - l_eff[1] @ l_eff[0], 1j * l_eff[2])
close(sum(o @ o for o in l_eff), 2 * np.eye(3))
levels, vectors = np.linalg.eigh(spin_orbit(t_ang))
close(levels, [-0.5] * 4 + [1] * 2)
quartet, doublet = vectors[:, :4], vectors[:, 4:]
L6 = with_spin(t_ang)
S6 = np.array([np.kron(np.eye(3), s) for s in spin])
J6 = S6 - L6
J_q, J_d = inside(J6, quartet), inside(J6, doublet)
close(sum(o @ o for o in J_q), 3.75 * np.eye(4))
close(inside(2 * S6, quartet), 2 * J_q / 3)
close(inside(L6, quartet), -2 * J_q / 3)
g_free = abs(pc['electron g factor'][0])
for k_try in (0.0, 0.4, 0.9, 1.0, 1.1):
    M6 = k_try * L6 + 2 * S6
    close(inside(M6, quartet), 2 / 3 * (1 - k_try) * J_q)
    close(inside(M6, doublet), -2 / 3 * (1 + 2 * k_try) * J_d)
    close(inside(k_try * L6 + g_free * S6, quartet),
          (g_free - 2 * k_try) / 3 * J_q)
jz, rot = np.linalg.eigh(J_q[2])
pure_states = quartet @ rot            # m = -3/2, -1/2, 1/2, 3/2
top = pure_states[:, 3]
top_L = np.vdot(top, L6[2] @ top).real
top_2S = np.vdot(top, 2 * S6[2] @ top).real
g_residual = (np.trace(inside(L6 + g_free * S6, quartet)[2] @ J_q[2])
              / np.trace(J_q[2] @ J_q[2])).real

# Metal d shell with six ligand p shells; overlap between centres neglected.
# On each ligand R x p has no p-p element (parity), so local l remains.
zeta, gap, v_pi, v_sigma = 0.015, 0.12, 0.04, 0.10
sites = np.vstack([np.eye(3), -np.eye(3)])
hop = np.zeros((5, 18))
for i, f in enumerate(forms):
    for j, n in enumerate(sites):
        radial = n @ f @ n
        hop[i, 3*j:3*j+3] = (v_pi * 2 * (f @ n - n * radial)
                             + np.sqrt(3) * v_sigma * n * radial)
cluster = np.block([[np.zeros((5, 5)), hop], [hop.T, -gap * np.eye(18)]])
e_cl, v_cl = np.linalg.eigh(cluster)
anti = v_cl[:, -5:-2]                  # antibonding t2g triplet
close(e_cl[-5:-2], e_cl[-5])
assert e_cl[-2] - e_cl[-3] > 0.01 and e_cl[-5] - e_cl[-6] > 0.01
w = np.sum(anti[5:]**2) / 3
full_ang = np.zeros((3, 23, 23), dtype=complex)
full_ang[:, :5, :5] = d_ang
for i in range(3):
    full_ang[i, 5:, 5:] = np.kron(np.eye(6), p_ang[i])
c_ang = inside(full_ang, anti)
k = np.sqrt(np.trace(c_ang[2] @ c_ang[2]).real / 2)
l_cl = -c_ang / k
close(l_cl[0] @ l_cl[1] - l_cl[1] @ l_cl[0], 1j * l_cl[2])
close(k, 1 - w / 2)

# Spin-orbit coupling on the metal only, then the cluster quartet
so_cl = zeta * spin_orbit(inside(d_ang, anti[:5]))
e_so, v_so = np.linalg.eigh(so_cl)
lam = e_so[-1]
close(e_so, lam * np.array([-0.5] * 4 + [1] * 2))
close(lam, (1 - w) * zeta)
M_cl = with_spin(c_ang) + 2 * S6
J_cl = inside(with_spin(l_cl) + S6, v_so[:, :4])
M_q = inside(M_cl, v_so[:, :4])
g = (np.trace(M_q[2] @ J_cl[2]) / np.trace(J_cl[2] @ J_cl[2])).real
close(M_q, g * J_cl)
close(g, 2 / 3 * (1 - k))
close(g, w / 3)
moments = np.linalg.eigvalsh(M_q[2])
close(moments[-1], 1 - k)
mu_eff = np.sqrt(sum(np.trace(o @ o).real for o in M_q) / 4)
close(mu_eff, np.sqrt(5 / 3) * (1 - k))

# Finite field: first-order splitting and second-order response
B = 1e-5
x = B / 2                              # Bohr magneton times field
e_B, v_B = np.linalg.eigh(so_cl + x * M_cl[2])
outer = e_B[3] - e_B[0]
close(outer / (3 * g * x), 1, 1e-6)
shift = (e_B[1] + e_B[2]) / 2 + lam / 2
close(shift / (-4 * (2 + k)**2 * x**2 / (27 * lam)), 1, 1e-4)
close(((e_B[0] + e_B[3]) / 2 + lam / 2) / abs(shift), 0, 1e-5)
induced = -np.mean([np.vdot(v_B[:, i], M_cl[2] @ v_B[:, i]).real
                    for i in (1, 2)])
close(induced / (8 * (2 + k)**2 * x / (27 * lam)), 1, 1e-4)


# Pure d shell with finite t2g-eg splitting
def mixed_moments(so, split):
    h = np.kron(np.diag([0, 0, 0, split, split]), np.eye(2))
    low = np.linalg.eigh(h + so * spin_orbit(d_ang))[1][:, :4]
    m_z = with_spin(d_ang)[2] + 2 * np.kron(np.eye(5), spin[2])
    result = []
    for col in (3, 2):                 # m = 3/2, then m = 1/2
        guess = np.concatenate([pure_states[:, col], np.zeros(4)])
        state = low @ (dag(low) @ guess)
        state /= np.linalg.norm(state)
        result.append(np.vdot(state, m_z @ state).real)
    return np.array(result)


def mixed_formula(so, split):
    theta = np.arctan2(np.sqrt(6) * so, split + so / 2) / 2
    s2 = np.sin(theta)**2
    return np.array([-s2, s2 - 2*np.sqrt(2/3)*np.sin(2*theta)]), theta


Delta = 0.15
mix = mixed_moments(zeta, Delta)
for so_try, split_try in [(zeta, Delta), (0.05, 0.1), (0.002, 0.2)]:
    close(mixed_moments(so_try, split_try),
          mixed_formula(so_try, split_try)[0])
close(mixed_moments(1e-4, 1.0)[1] / 1e-4, -4, 2e-3)
theta = mixed_formula(zeta, Delta)[1]

to_ueV = pc['Hartree energy in eV'][0] * 1e6
to_T = pc['atomic unit of mag. flux density'][0]
print("PURE t2g SHELL, k = 1")
print(f"stretched state <L_z>               {top_L:.4f} hbar")
print(f"stretched state <2S_z>              {top_2S:.4f} hbar")
print(f"quartet g with free-electron g_s    {g_residual:.6f}")
print("COVALENT CLUSTER")
print(f"metal spin-orbit constant zeta      {zeta:.4f} Hartree")
print(f"charge-transfer energy              {gap:.4f} Hartree")
print(f"pi hopping                          {v_pi:.4f} Hartree")
print(f"sigma hopping                       {v_sigma:.4f} Hartree")
print(f"ligand weight w                     {w:.4f}")
print(f"orbital reduction k                 {k:.4f}")
print(f"t2g spin-orbit constant lambda      {lam:.5f} Hartree")
print(f"quartet energy                      {e_so[0]:.5f} Hartree")
print(f"doublet energy                      {e_so[-1]:.5f} Hartree")
print(f"quartet g factor                    {g:.5f}")
print(f"largest quartet moment              {moments[-1]:.5f} mu_B")
print(f"smaller quartet moment              {moments[-2]:.5f} mu_B")
print(f"effective quartet moment            {mu_eff:.5f} mu_B")
print("CLUSTER IN A FIELD")
print(f"field B                             {B:.2e} a.u.")
print(f"field B converted                   {B*to_T:.4f} T")
print(f"mu_B B                              {x:.3e} Hartree")
print(f"outer quartet splitting             {outer:.4e} Hartree")
print(f"outer splitting converted           {outer*to_ueV:.3f} microeV")
print(f"mean second-order shift, m=+-1/2    {shift:.4e} Hartree")
print(f"mean induced moment, m=+-1/2        {induced:.4e} mu_B")
print("PURE d SHELL WITH eg MIXING")
print(f"splitting Delta                     {Delta:.4f} Hartree")
print(f"ratio zeta/Delta                    {zeta/Delta:.4f}")
print(f"mixing angle theta                  {theta:.5f} rad")
print(f"<L_z+2S_z>, m=3/2                   {mix[0]:.5f} hbar")
print(f"<L_z+2S_z>, m=1/2                   {mix[1]:.5f} hbar")
print(f"leading estimate -4 zeta/Delta      {-4*zeta/Delta:.5f} hbar")
print("verified")
```

Printed output:

```
PURE t2g SHELL, k = 1
stretched state <L_z>               -1.0000 hbar
stretched state <2S_z>              1.0000 hbar
quartet g with free-electron g_s    0.000773
COVALENT CLUSTER
metal spin-orbit constant zeta      0.0150 Hartree
charge-transfer energy              0.1200 Hartree
pi hopping                          0.0400 Hartree
sigma hopping                       0.1000 Hartree
ligand weight w                     0.2000
orbital reduction k                 0.9000
t2g spin-orbit constant lambda      0.01200 Hartree
quartet energy                      -0.00600 Hartree
doublet energy                      0.01200 Hartree
quartet g factor                    0.06667
largest quartet moment              0.10000 mu_B
smaller quartet moment              0.03333 mu_B
effective quartet moment            0.12910 mu_B
CLUSTER IN A FIELD
field B                             1.00e-05 a.u.
field B converted                   2.3505 T
mu_B B                              5.000e-06 Hartree
outer quartet splitting             1.0000e-06 Hartree
outer splitting converted           27.211 microeV
mean second-order shift, m=+-1/2    -2.5957e-09 Hartree
mean induced moment, m=+-1/2        1.0383e-03 mu_B
PURE d SHELL WITH eg MIXING
splitting Delta                     0.1500 Hartree
ratio zeta/Delta                    0.1000
mixing angle theta                  0.11459 rad
<L_z+2S_z>, m=3/2                   -0.01307 hbar
<L_z+2S_z>, m=1/2                   -0.35792 hbar
leading estimate -4 zeta/Delta      -0.40000 hbar
verified
```
